# Elastic compliance from strain fluctuations, with and without a thermostat: a numerical check

```python
"""Strain fluctuations and elastic compliance.
Result under test: cov(e_i, e_j) = kT * S_ij / V, where e is the cell strain,
V the cell volume (length for a chain) and S the elastic compliance:
isothermal S with a thermostat, adiabatic S at constant enthalpy.
The fixed-cell stress-fluctuation formula is tested and its convergence compared.
Hartree atomic units inside; kT is the thermal energy.
Model 1: cubic quasi-harmonic crystal, strain (xx, yy, zz, 2xy), quadrature.
Model 2: periodic chain, bond energy k x^2/2 - a x^3/3 + b x^4/4, x = r - r0.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

rng = np.random.default_rng(2024)
temperature = 600.0
kT = constants.k * temperature / constants.value("Hartree energy")
ps = constants.value("atomic unit of time") * 1e12
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.6f} Eh")

# ---------------- Model 1: tensor strain, exact densities ----------------
# Each row projects the strain on one of six face-diagonal bond directions.
projection = np.array([[.5, .5, 0, .5], [.5, .5, 0, -.5], [.5, 0, .5, 0],
                       [.5, 0, .5, 0], [0, .5, .5, 0], [0, .5, .5, 0]])
kappa, anharm, atom_volume = 0.6, 6.0, 100.0


def static_and_logstiff(strain):
    """Static energy per atom and sum of log relative bond stiffnesses.
    The linear term puts the zero-load equilibrium at zero strain."""
    y = strain @ projection.T
    static = kappa * (y**2 / 2 - anharm * y**3 / 2 + 7 * anharm**2 * y**4 / 24)
    static = static + 0.75 * anharm * kT * y
    stiff = 1 - 3 * anharm * y + 3.5 * anharm**2 * y**2
    return static.sum(-1), np.log(stiff).sum(-1)


def free_energy(strain):
    static, logstiff = static_and_logstiff(strain)
    return static + kT * logstiff / 4


def energy_at_constant_entropy(strain):
    static, logstiff = static_and_logstiff(strain)
    return static + 3 * kT * np.exp(logstiff / 12)


def elastic_matrix(energy, h=3e-4):
    steps = h * np.eye(4)
    c = np.empty((4, 4))
    for i in range(4):
        for j in range(4):
            p, q = steps[i], steps[j]
            c[i, j] = (energy(p + q) - energy(p - q)
                       - energy(q - p) + energy(-p - q)) / (4 * h * h)
    return c / atom_volume


c_iso = elastic_matrix(free_energy)
c_adi = elastic_matrix(energy_at_constant_entropy)
s_iso, s_adi = np.linalg.inv(c_iso), np.linalg.inv(c_adi)
z = np.linspace(-6, 6, 17)
z_grid = np.stack(np.meshgrid(z, z, z, z, indexing="ij"), -1).reshape(-1, 4)


def covariance_from_density(log_density, strain):
    weight = np.exp(log_density - log_density.max())
    weight /= weight.sum()
    centred = strain - weight @ strain
    return (centred * weight[:, None]).T @ centred, weight


def sampled_compliances(n_atoms):
    """Compliances V cov / kT from isothermal and isoenthalpic densities."""
    volume = n_atoms * atom_volume
    strain = z_grid @ np.linalg.cholesky(kT * s_iso / volume).T
    static, logstiff = static_and_logstiff(strain)
    log_iso = -n_atoms * (static / kT + logstiff / 4)
    cov_iso, weight = covariance_from_density(log_iso, strain)
    enthalpy = n_atoms * (3 * kT + weight @ static)
    vibrational = enthalpy - n_atoms * static
    assert vibrational.min() > 0
    log_adi = (3 * n_atoms - 1) * np.log(vibrational) - n_atoms * logstiff / 4
    cov_adi, _ = covariance_from_density(log_adi, strain)
    return cov_iso * volume / kT, cov_adi * volume / kT


small, large = sampled_compliances(400), sampled_compliances(800)
print("cubic model: bond constant = %.1f Eh, anharmonicity = %.0f" % (kappa, anharm))
print(f"cubic model: volume per atom = {atom_volume:.0f} bohr^3")
for name, exact, a400, a800 in (("isothermal", s_iso, small[0], large[0]),
                                ("adiabatic", s_adi, small[1], large[1])):
    dev400 = np.abs(a400 - exact).max() / exact[0, 0]
    dev800 = np.abs(a800 - exact).max() / exact[0, 0]
    print(f"{name} S11, S12, S44 from derivatives = {exact[0,0]:.2f}, "
          f"{exact[0,1]:.2f}, {exact[3,3]:.2f} bohr^3/Eh")
    print(f"{name} S11, S12, S44 from strains, N=800 = {a800[0,0]:.2f}, "
          f"{a800[0,1]:.2f}, {a800[3,3]:.2f} bohr^3/Eh")
    print(f"{name} largest deviation / S11, N=400 and 800 = "
          f"{100*dev400:.3f}, {100*dev800:.3f} %")
    assert dev400 < 0.02 and 0.4 < dev800 / dev400 < 0.6
    volume_response = exact[:3, :3].sum()
    assert abs(a800[:3, :3].sum() / volume_response - 1) < 0.02
    print(f"{name} compressibility: derivatives, strains N=800 = "
          f"{volume_response:.2f}, {a800[:3,:3].sum():.2f} bohr^3/Eh")
assert s_iso[:3, :3].sum() / s_adi[:3, :3].sum() > 1.05
assert abs(s_iso[3, 3] / s_adi[3, 3] - 1) < 1e-4

# ---------------- Model 2: exact thermodynamics of the chain ----------------
n, mass, r0 = 32, 20000.0, 5.0
k2, k3, k4 = 0.05, 0.10, 0.08
x_grid = np.linspace(-1.5, 2.2, 4001)
dx = x_grid[1] - x_grid[0]


def bond_energy(x):
    return x * x * (k2 / 2 + x * (-k3 / 3 + x * k4 / 4))


def bond_tension(x):
    return x * (k2 + x * (k4 * x - k3))


def bond_stiffness(x):
    return k2 + x * (3 * k4 * x - 2 * k3)


def bond_state(thermal, tension=0.0):
    """Mean length, length variance, mean energy, entropy/k, normalized weights."""
    weight = np.exp(-(bond_energy(x_grid) - tension * x_grid) / thermal)
    norm = weight.sum() * dx
    weight /= weight.sum()
    mean_x = weight @ x_grid
    mean_u = weight @ bond_energy(x_grid)
    entropy = (np.log(norm) + (mean_u - tension * mean_x) / thermal
               + 0.5 * np.log(thermal))
    return (r0 + mean_x, weight @ (x_grid - mean_x)**2, mean_u, entropy, weight)


spacing, bond_var, mean_u, entropy0, bond_weight = bond_state(kT)
length0 = n * spacing
df = 3e-5
S_T = (bond_state(kT, df)[0] - bond_state(kT, -df)[0]) / (2 * df * spacing)


def length_on_adiabat(tension):
    thermal = brentq(lambda t: bond_state(t, tension)[3] - entropy0,
                     0.9 * kT, 1.1 * kT, xtol=1e-15)
    return bond_state(thermal, tension)[0]


S_S = (length_on_adiabat(df) - length_on_adiabat(-df)) / (2 * df * spacing)
dt_thermal = 1e-3 * kT
hot, cold = bond_state(kT + dt_thermal), bond_state(kT - dt_thermal)
expansion = (hot[0] - cold[0]) / (2 * dt_thermal)
heat_capacity = (hot[2] - cold[2]) / (2 * dt_thermal) + 0.5
S_gap = kT * expansion**2 / (spacing * heat_capacity)
assert abs(bond_var / (spacing * kT) / S_T - 1) < 1e-3
assert abs((S_T - S_S) / S_gap - 1) < 1e-2
print(f"chain: atoms = {n}, atom mass = {mass:.0f} m_e, r0 = {r0:.1f} bohr")
print(f"chain: k = {k2} Eh/bohr^2, a = {k3} Eh/bohr^3, b = {k4} Eh/bohr^4")
print(f"chain mean bond length = {spacing:.4f} bohr")
print(f"chain heat capacity at zero load = {heat_capacity:.4f} k per atom")
print(f"chain isothermal compliance, tension derivative = {S_T:.4f} bohr/Eh")
print(f"chain adiabatic compliance, adiabat = {S_S:.4f} bohr/Eh")
print(f"chain compliance gap from thermal expansion = {S_gap:.4f} bohr/Eh")
print(f"chain rms strain, thermostat = {100*np.sqrt(kT*S_T/length0):.4f} %")
print(f"chain rms strain, constant enthalpy = {100*np.sqrt(kT*S_S/length0):.4f} %")


def fluctuation_share(thermal):
    """Stress-fluctuation term divided by the isothermal modulus, large chain."""
    a, var, _, _, weight = bond_state(thermal)
    born = weight @ ((r0 + x_grid)**2 * bond_stiffness(x_grid)) / a
    modulus = a * thermal / var
    return (born + thermal / a - modulus) / modulus


share, share8, share16 = [fluctuation_share(kT / d) for d in (1, 8, 16)]
assert 1.7 < share8 / share16 < 2.3
print("stress-fluctuation share of modulus at 600, 75, 37.5 K = "
      f"{100*share:.2f}, {100*share8:.2f}, {100*share16:.2f} %")

# ---------------- Direct sampling at constant enthalpy ----------------
cdf = np.cumsum(bond_weight)


def draw_bonds(count):
    return r0 + np.interp(rng.random((n, count)), cdf, x_grid + dx / 2)


total_energy = n * (mean_u + kT / 2)
power = n / 2 - 1
log_peak = power * np.log(power * kT) + total_energy / kT - power
sampled_lengths = []
for batch in range(12):
    bonds = draw_bonds(20000)
    potential = bond_energy(bonds - r0).sum(0)
    kinetic = np.maximum(total_energy - potential, 1e-300)
    log_accept = power * np.log(kinetic) + potential / kT - log_peak
    accepted = np.log(rng.random(20000)) < log_accept
    sampled_lengths.append(bonds[:, accepted].sum(0))
sampled_lengths = np.concatenate(sampled_lengths)
S_direct = sampled_lengths.var() / (length0 * kT)
assert abs(S_direct / S_S - 1) < 0.03
print(f"constant-enthalpy samples accepted = {sampled_lengths.size}")
print(f"compliance from constant-enthalpy samples = {S_direct:.4f} bohr/Eh")

# ---------------- Molecular dynamics ----------------
replicas, time_step, steps, stride = 128, 50.0, 8000, 5
friction, cell_mass = 3e-4, 20000.0
run_time = steps * time_step


def forward_difference(a):
    out = np.empty_like(a)
    np.subtract(a[1:], a[:-1], out=out[:-1])
    np.subtract(a[0], a[-1], out=out[-1])
    return out


def backward_difference(a):
    out = np.empty_like(a)
    np.subtract(a[1:], a[:-1], out=out[1:])
    np.subtract(a[0], a[-1], out=out[0])
    return out


def relative_noise():
    noise = rng.standard_normal((n, replicas))
    return noise - noise.mean(0)


def simulate(state, inverse_cell_mass, damping, n_steps):
    """state: bond fractions, scaled momenta, cell length, cell momentum.
    Zero inverse cell mass means a fixed cell; zero damping means no thermostat."""
    frac, mom, length, cell_mom = [part.copy() for part in state]
    half = time_step / 2
    keep = np.exp(-damping * time_step)
    kick = np.sqrt(1 - keep**2)
    records = []
    tension = bond_tension(length * frac - r0)
    force = backward_difference(tension)
    pull = np.einsum("ij,ij->j", tension, frac)
    for step in range(1, n_steps + 1):
        mom += half * length * force
        cell_mom -= half * pull
        length += half * inverse_cell_mass * cell_mom
        frac += forward_difference(mom) * (time_step / (mass * length**2))
        cell_mom += (time_step * np.einsum("ij,ij->j", mom, mom)
                     / (mass * length**3))
        length += half * inverse_cell_mass * cell_mom
        x = length * frac - r0
        tension = bond_tension(x)
        force = backward_difference(tension)
        pull = np.einsum("ij,ij->j", tension, frac)
        mom += half * length * force
        cell_mom -= half * pull
        if damping > 0:
            mom *= keep
            mom += (kick * np.sqrt(mass * kT) * length) * relative_noise()
            if inverse_cell_mass > 0:
                cell_mom *= keep
                cell_mom += (kick * np.sqrt(kT / inverse_cell_mass)
                             * rng.standard_normal(replicas))
        if step % stride == 0:
            born = ((x + r0)**2 * bond_stiffness(x)).sum(0)
            records.append((length.copy(), length * pull, born))
    return np.array(records).transpose(1, 0, 2), (frac, mom, length, cell_mom)


def thermal_state(mass_of_cell):
    bonds = draw_bonds(replicas)
    length = bonds.sum(0)
    return (bonds / length, np.sqrt(mass * kT) * relative_noise() * length, length,
            np.sqrt(mass_of_cell * kT) * rng.standard_normal(replicas))


def state_energy(state):
    frac, mom, length, cell_mom = state
    return ((mom**2).sum(0) / (2 * mass * length**2) + cell_mom**2 / (2 * cell_mass)
            + bond_energy(length * frac - r0).sum(0))


def strain_estimates(lengths, parts=1):
    return lengths.reshape(parts, -1, replicas).var(axis=1) / (length0 * kT)


def pooled_compliance(lengths):
    per_run = ((lengths - lengths.mean())**2).mean(0) / (length0 * kT)
    return per_run.mean(), per_run.std(ddof=1) / np.sqrt(replicas)


# Thermostatted flexible cells with a light and a ninefold heavier cell mass.
light = simulate(thermal_state(cell_mass), 1 / cell_mass, friction, steps)[0][0]
heavy = simulate(thermal_state(9 * cell_mass), 1 / (9 * cell_mass),
                 friction, steps)[0][0]

# Constant enthalpy: start from states drawn at exactly the same total energy.
chosen = np.flatnonzero(accepted)[:replicas]
start_bonds = bonds[:, chosen]
start_length = start_bonds.sum(0)
atom_mom = np.sqrt(mass) * relative_noise()
cell_mom0 = np.sqrt(cell_mass) * rng.standard_normal(replicas)
raw_kinetic = (atom_mom**2).sum(0) / (2 * mass) + cell_mom0**2 / (2 * cell_mass)
scale = np.sqrt(kinetic[chosen] / raw_kinetic)
start = (start_bonds / start_length, atom_mom * scale * start_length,
         start_length, cell_mom0 * scale)
assert np.allclose(state_energy(start), total_energy, rtol=1e-10)
enthalpy_records, finish = simulate(start, 1 / cell_mass, 0.0, steps)
isoenthalpic = enthalpy_records[0]
energy_error = np.sqrt(np.mean((state_energy(finish) - total_energy)**2))
canonical_spread = np.sqrt(n * heat_capacity) * kT
assert energy_error < 0.05 * canonical_spread

# Thermostatted fixed cell at the mean length, after equilibration.
fixed = thermal_state(cell_mass)
fixed = (fixed[0], fixed[1] * length0 / fixed[2],
         np.full(replicas, length0), fixed[3])
_, fixed = simulate(fixed, 0.0, friction, 2000)
(_, virial, born), _ = simulate(fixed, 0.0, friction, steps)


def stress_estimates(parts=1):
    v = virial.reshape(parts, -1, replicas)
    b = born.reshape(parts, -1, replicas)
    return (b.mean(axis=1) + (n - 1) * kT - v.var(axis=1) / kT) / length0


print(f"MD: trajectories = {replicas}, time step = {time_step:.0f} a.u. of time")
print(f"MD: length of each trajectory = {run_time*ps:.3f} ps")
print(f"MD: light cell mass = {cell_mass:.0f} m_e, friction = {friction:.1e} per a.u.")
for name, data, exact in (("thermostat, light cell", light, S_T),
                          ("thermostat, heavy cell", heavy, S_T),
                          ("constant enthalpy", isoenthalpic, S_S)):
    value, error = pooled_compliance(data)
    print(f"MD compliance, {name} = {value:.3f} +- {error:.3f} bohr/Eh")
    assert abs(value - exact) < 4 * error
print(f"MD rms energy error / canonical spread = "
      f"{100*energy_error/canonical_spread:.3f} %")
modulus = (born.mean() + (n - 1) * kT - virial.var() / kT) / length0
assert abs(modulus * S_T - 1) < 0.05  # fixed length differs at order 1/N
print(f"isothermal modulus: exact, stress fluctuations = {1/S_T:.5f}, "
      f"{modulus:.5f} Eh/bohr")
print(f"modulus terms: Born, kinetic, fluctuation = {born.mean()/length0:.5f}, "
      f"{(n-1)*kT/length0:.5f}, {-virial.var()/kT/length0:.5f} Eh/bohr")

# ---------------- Convergence ----------------
# Scatter is the spread between runs. It leaves out the bias of short runs,
# whose variances are taken about each run's own mean.
for gamma in (0.3, 1.0, 3.0):  # unit frequency
    drift = np.array([[0.0, 1.0], [-1.0, -gamma]])
    integral = solve_continuous_lyapunov(drift.T, -np.diag([1.0, 0.0]))[0, 0]
    assert abs(integral - (gamma / 2 + 1 / (2 * gamma))) < 1e-10
    assert integral >= 1 - 1e-10

deviation = light - light.mean()
rho = np.array([np.mean(deviation[:len(deviation) - lag] * deviation[lag:])
                for lag in range(240)]) / np.mean(deviation**2)
correlation_integral = (np.sum(rho**2) - 0.5) * stride * time_step
predicted = np.sqrt(4 * correlation_integral / run_time)
omega = np.sqrt(kT / (n * bond_var * cell_mass))
oscillator_integral = friction / (2 * omega**2) + 1 / (2 * friction)
oscillator_error = np.sqrt(4 * oscillator_integral / run_time)
err_light = strain_estimates(light).std(ddof=1) / S_T
err_heavy = strain_estimates(heavy).std(ddof=1) / S_T
err_enthalpy = strain_estimates(isoenthalpic).std(ddof=1) / S_S
err_stress = stress_estimates().std(ddof=1) * S_T
err_light4 = strain_estimates(light, 4).std(ddof=1) / S_T
err_stress4 = stress_estimates(4).std(ddof=1) * S_T
assert abs(err_light / predicted - 1) < 0.30  # scatter from 128 trajectories
assert err_heavy > 1.3 * err_light
assert err_stress < 0.5 * err_light
assert err_light4 > err_light and err_stress4 > err_stress
print(f"cell frequency of light cell = {omega:.3e} per a.u. of time")
print(f"correlation integral: measured, oscillator = {correlation_integral*ps:.4f}, "
      f"{oscillator_integral*ps:.4f} ps")
print(f"predicted strain scatter: measured integral, oscillator = "
      f"{100*predicted:.2f}, {100*oscillator_error:.2f} %")
print(f"one-run scatter, strain, thermostat, light cell = {100*err_light:.2f} %")
print(f"one-run scatter, strain, thermostat, heavy cell = {100*err_heavy:.2f} %")
print(f"one-run scatter, strain, constant enthalpy = {100*err_enthalpy:.2f} %")
print(f"one-run scatter, stress, fixed cell = {100*err_stress:.2f} %")
print(f"quarter-run scatter: strain, stress = {100*err_light4:.2f}, "
      f"{100*err_stress4:.2f} %")
print(f"extrapolated run for 5 % scatter: strain, stress = {run_time*ps*(err_light/.05)**2:.2f}, "
      f"{run_time*ps*(err_stress/.05)**2:.2f} ps")
print(f"extrapolated run-length ratio strain/stress at equal scatter = "
      f"{(err_light/err_stress)**2:.1f}")
print("finished without a failed check")
```

Running it gives:

```
temperature = 600 K
thermal energy kT = 0.001900 Eh
cubic model: bond constant = 0.6 Eh, anharmonicity = 6
cubic model: volume per atom = 100 bohr^3
isothermal S11, S12, S44 from derivatives = 265.11, -88.37, 353.48 bohr^3/Eh
isothermal S11, S12, S44 from strains, N=800 = 265.19, -88.37, 353.64 bohr^3/Eh
isothermal largest deviation / S11, N=400 and 800 = 0.114, 0.058 %
isothermal compressibility: derivatives, strains N=800 = 265.11, 265.19 bohr^3/Eh
adiabatic S11, S12, S44 from derivatives = 261.58, -91.90, 353.48 bohr^3/Eh
adiabatic S11, S12, S44 from strains, N=800 = 261.62, -91.90, 353.60 bohr^3/Eh
adiabatic largest deviation / S11, N=400 and 800 = 0.087, 0.044 %
adiabatic compressibility: derivatives, strains N=800 = 233.37, 233.36 bohr^3/Eh
chain: atoms = 32, atom mass = 20000 m_e, r0 = 5.0 bohr
chain: k = 0.05 Eh/bohr^2, a = 0.1 Eh/bohr^3, b = 0.08 Eh/bohr^4
chain mean bond length = 5.0825 bohr
chain heat capacity at zero load = 1.0210 k per atom
chain isothermal compliance, tension derivative = 5.2546 bohr/Eh
chain adiabatic compliance, adiabat = 4.7186 bohr/Eh
chain compliance gap from thermal expansion = 0.5360 bohr/Eh
chain rms strain, thermostat = 0.7835 %
chain rms strain, constant enthalpy = 0.7425 %
stress-fluctuation share of modulus at 600, 75, 37.5 K = 20.12, 3.35, 1.61 %
constant-enthalpy samples accepted = 162946
compliance from constant-enthalpy samples = 4.6838 bohr/Eh
MD: trajectories = 128, time step = 50 a.u. of time
MD: length of each trajectory = 9.676 ps
MD: light cell mass = 20000 m_e, friction = 3.0e-04 per a.u.
MD compliance, thermostat, light cell = 5.182 +- 0.093 bohr/Eh
MD compliance, thermostat, heavy cell = 5.442 +- 0.232 bohr/Eh
MD compliance, constant enthalpy = 5.248 +- 0.453 bohr/Eh
MD rms energy error / canonical spread = 0.305 %
isothermal modulus: exact, stress fluctuations = 0.19031, 0.18923 Eh/bohr
modulus terms: Born, kinetic, fluctuation = 0.22650, 0.00036, -0.03763 Eh/bohr
cell frequency of light cell = 2.419e-04 per a.u. of time
correlation integral: measured, oscillator = 0.1035, 0.1023 ps
predicted strain scatter: measured integral, oscillator = 20.68, 20.57 %
one-run scatter, strain, thermostat, light cell = 19.86 %
one-run scatter, strain, thermostat, heavy cell = 38.35 %
one-run scatter, strain, constant enthalpy = 108.52 %
one-run scatter, stress, fixed cell = 1.34 %
quarter-run scatter: strain, stress = 36.54, 2.50 %
extrapolated run for 5 % scatter: strain, stress = 152.60, 0.69 ps
extrapolated run-length ratio strain/stress at equal scatter = 221.2
finished without a failed check
```
